# Steady Length of Anodic Nanotubes with an External Diffusion Layer: test program

```python
# Result under test: an anodic tube array fed by diffusion, with its mouth
# dissolving at constant rate v, approaches the length
#     L_inf = K/v - lam*(1 + r),   K = p*D*c_b/s_b,  lam = p*delta,  r = s_m/s_b
# if this is positive; otherwise no tube survives.
# p: pore area fraction; D: diffusivity; c_b: bulk fluoride concentration;
# delta: outer diffusion layer; s_b, s_m: moles of fluoride used per unit total
# area and unit length, by tube formation at the base and by mouth dissolution.
# Internal units: micrometre, hour, mol/cm^3 (the latter cancels in ratios).
import numpy as np
from scipy.integrate import solve_ivp
from scipy.special import lambertw
from scipy.constants import e, N_A, R

FARADAY = e * N_A

# Rough inputs: titania nanotubes in a glycol-based fluoride bath, stirred
# strongly enough to keep the outer layer at 30 um
p = 0.4
D_cm2_s = 1.0e-6
D = D_cm2_s * 1e8 * 3600.0
c_b = 0.2e-3
delta = 30.0
v_mouth = 2.0
metal_per_length = 0.7       # metal thickness consumed per tube length formed
V_metal, V_oxide = 10.6, 21.0   # molar volumes, cm^3/mol
wall_nm = 20.0
side_etch_nm_h = 1.0
intrinsic_rate = 20.0        # base rate at bulk concentration, um/h
applied_volt = 60.0
temperature = 298.15

ti_total = metal_per_length / V_metal
ti_wall = (1 - p) / V_oxide
ti_base = ti_total - ti_wall
s_b, s_m = 6 * ti_base, 6 * ti_wall
r = s_m / s_b
K = p * D * c_b / s_b
lam = p * delta
v_crit = K / (lam * (1 + r))


def steady_length(v):
    return K / v - lam * (1 + r)


def relaxation_time(v):
    return (K - lam * r * v) / v**2


def length_at(t, v, L_start):
    y_inf = steady_length(v) + lam
    u0 = (L_start + lam) / y_inf
    arg = (u0 - 1) * np.exp(u0 - 1 - np.asarray(t) / relaxation_time(v))
    return y_inf * (1 + lambertw(arg).real) - lam


def time_to(L, v, L_start):
    y_inf = steady_length(v) + lam
    u, u0 = (L + lam) / y_inf, (L_start + lam) / y_inf
    return relaxation_time(v) * (u0 - u - np.log((1 - u) / (1 - u0)))


def moving_boundary(times, v, storage=1.0, base_rate=np.inf,
                    first_order_mouth=False, L_start=2.0):
    """Time-dependent diffusion in pore and outer layer with moving mouth.
    storage multiplies c_b and divides D, leaving K unchanged.
    Concentrations are relative to the bulk; the start is uniform."""
    n = 20
    h = 1.0 / n
    Dq, cq = D / storage, c_b * storage
    grid = np.arange(1, n) * h

    def rhs(t, y):
        tube, outer, L = y[:n - 1], y[n - 1:-1], y[-1]
        a = p * Dq * cq / (L * h)
        b = Dq * cq / (delta * h)
        base = tube[0] * a / (a + base_rate * s_b)
        supply = a * tube[-1] + b * outer[0]
        if first_order_mouth:
            mouth = supply / (a + b + s_m * v)
            loss = v * mouth
        else:
            mouth = (supply - s_m * v) / (a + b)
            loss = v
        dL = a * (tube[0] - base) / s_b - loss
        ct = np.concatenate(([base], tube, [mouth]))
        co = np.concatenate(([mouth], outer, [1.0]))
        dt_tube = (Dq / (L * h)**2 * np.diff(ct, 2)
                   + grid * dL / L * (ct[2:] - ct[:-2]) / (2 * h))
        dt_outer = (Dq / (delta * h)**2 * np.diff(co, 2)
                    + dL / delta * (co[2:] - co[:-2]) / (2 * h))
        return np.concatenate((dt_tube, dt_outer, [dL]))

    def vanished(t, y):
        return y[-1] - 0.05
    vanished.terminal = True

    start = np.ones(2 * (n - 1) + 1)
    start[-1] = L_start
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF", t_eval=times,
                    events=vanished, rtol=1e-7, atol=1e-9)
    assert sol.success
    return sol.y[-1], len(sol.t_events[0]) > 0


def ionic_steady_length(v, support):
    """Steady length from Nernst-Planck transport with electroneutrality.
    Ions: F-, TiF6(2-), NH4+, H+, inert cation, inert anion; equal D.
    support: inert salt relative to c_b. Returns length and potential drop."""
    z = np.array([-1., -2., 1., 1., 1., -1.])
    flux_outer = v * ti_total * np.array([6., -1., 0, 0, 0, 0]) / (D * c_b)
    flux_tube = (v / p * np.array([6 * ti_base, -ti_base, 0, -4 * ti_wall, 0, 0])
                 / (D * c_b))

    def rhs(x, y, flux):
        c = y[:-1]
        field = -(z @ flux) / (z**2 @ c)
        return np.append(-flux - z * c * field, field)

    def exhausted(x, y, flux):
        return y[0]
    exhausted.terminal = True

    bulk = np.array([1., 0, 1., 0, support, support, 0])
    opts = dict(rtol=1e-9, atol=1e-11)
    layer = solve_ivp(rhs, (0, delta), bulk, args=(flux_outer,), **opts)
    pore = solve_ivp(rhs, (0, 5000.0), layer.y[:, -1], args=(flux_tube,),
                     events=exhausted, **opts)
    assert len(pore.t_events[0]) == 1
    return pore.t_events[0][0], pore.y_events[0][0][-1] * R * temperature / FARADAY


L_inf = steady_length(v_mouth)
T = relaxation_time(v_mouth)
assert L_inf > 0

# Time law against the time-dependent moving-boundary problem
times = T * np.array([0.2, 0.5, 1.0, 15.0])
L_pde, gone = moving_boundary(times, v_mouth)
L_law = length_at(times, v_mouth, 2.0)
dev = np.max(np.abs(L_pde[:3] - L_law[:3]))
assert not gone and dev < 0.005 * L_inf
assert np.allclose(time_to(L_pde[:3], v_mouth, 2.0), times[:3], rtol=0.01)
assert abs(L_pde[-1] / L_inf - 1) < 1e-3

# Storage in the liquid changes the transient, not the steady length
L_store, _ = moving_boundary(times, v_mouth, storage=100.0)
dev_store = np.max(np.abs(L_store[:3] - L_law[:3]))
assert dev_store > 20 * dev
assert abs(L_store[-1] / L_inf - 1) < 1e-3

# Both sides of the critical dissolution rate
L_below, gone_below = moving_boundary(np.array([0.0, 100.0]), 0.9 * v_crit)
_, gone_above = moving_boundary(np.array([0.0, 100.0]), 1.2 * v_crit)
assert not gone_below and gone_above
assert abs(L_below[-1] / steady_length(0.9 * v_crit) - 1) < 1e-3

# Finite base kinetics and concentration-dependent mouth dissolution
L_kin, _ = moving_boundary(np.array([0.0, 20 * T]), v_mouth,
                           base_rate=intrinsic_rate)
assert abs(L_kin[-1] - (L_inf - K / intrinsic_rate)) < 1e-3 * L_inf
L_first, _ = moving_boundary(np.array([0.0, 1500.0]), v_mouth,
                             first_order_mouth=True)
assert abs(L_first[-1] / (K / v_mouth) - 1) < 1e-3

# Migration: excess inert salt must restore the diffusion result
L_salt, _ = ionic_steady_length(v_mouth, 200.0)
L_ion, drop = ionic_steady_length(v_mouth, 0.0)
assert abs(L_salt / L_inf - 1) < 0.01
assert L_ion > L_inf

t95 = time_to(0.95 * L_inf, v_mouth, 0.0)
metal95 = metal_per_length * (0.95 * L_inf + v_mouth * t95)
current = 4 * FARADAY * ti_total * v_mouth * 1e-4 / 3600 * 1e3
residence = L_inf / v_mouth

print("INPUTS (rough values for a strongly stirred bath)")
print(f"pore area fraction p = {p:.2f}")
print(f"diffusivity D = {D_cm2_s:.1e} cm^2/s")
print(f"bulk fluoride c_b = {c_b*1e3:.2f} mol/L")
print(f"outer layer delta = {delta:.0f} um")
print(f"mouth dissolution rate v = {v_mouth:.1f} um/h")
print(f"metal thickness per tube length = {metal_per_length:.2f}")
print(f"molar volumes: metal {V_metal:.1f}, oxide {V_oxide:.1f} cm^3/mol")
print("DERIVED")
print(f"titanium consumed per tube volume = {ti_total:.5f} mol/cm^3")
print(f"titanium kept in wall = {ti_wall:.5f} mol/cm^3")
print(f"titanium dissolved at base = {ti_base:.5f} mol/cm^3")
print(f"s_b = {s_b:.4f} mol/cm^3")
print(f"s_m = {s_m:.4f} mol/cm^3")
print(f"r = s_m/s_b = {r:.3f}")
print(f"K = {K:.1f} um^2/h")
print(f"K' = {K - lam*r*v_mouth:.1f} um^2/h")
print(f"lambda = {lam:.1f} um")
print(f"length without outer layer K/v = {K/v_mouth:.1f} um")
print(f"length with layer, no mouth uptake = {K/v_mouth - lam:.1f} um")
print(f"steady length L_inf = {L_inf:.1f} um = {L_inf*1e-4:.5f} cm")
print(f"mouth concentration c_m/c_b = {L_inf*v_mouth/K:.3f}")
print(f"critical dissolution rate v_c = {v_crit:.2f} um/h")
print(f"relaxation time T = {T:.1f} h")
print(f"initial net growth rate = {(K-lam*r*v_mouth)/lam - v_mouth:.2f} um/h")
for hours in (1, 5, 10, 24, 48, 96):
    print(f"L after {hours} h = {length_at(hours, v_mouth, 0.0):.1f} um")
print(f"time to 95 percent of L_inf = {t95:.1f} h")
print(f"metal consumed by then = {metal95:.0f} um")
print(f"steady metal consumption = {metal_per_length*v_mouth:.2f} um/h")
print(f"steady current density = {current:.2f} mA/cm^2")
print("TESTS BY MOVING-BOUNDARY DIFFUSION (start at 2 um)")
print(f"stored-to-used ratio p*c_b/s_b = {p*c_b/s_b:.2e}")
print(f"largest deviation from time law = {dev:.4f} um")
print(f"same with storage 100 times larger = {dev_store:.3f} um")
print(f"late length: {L_pde[-1]:.3f} um; large storage: {L_store[-1]:.3f} um")
print(f"at 0.9 v_c: length {L_below[-1]:.2f} um; at 1.2 v_c: vanished = {gone_above}")
print("NEGLECTED EFFECTS")
print(f"length with migration, no inert salt = {L_ion:.1f} um")
print(f"length with 200-fold inert salt = {L_salt:.1f} um")
print(f"potential drop across outer layer and pore = {drop*1e3:.0f} mV at {temperature:.2f} K")
print(f"applied voltage (rough input) = {applied_volt:.0f} V")
print(f"intrinsic base rate (input) = {intrinsic_rate:.0f} um/h")
print(f"shortening K/g_k by base kinetics = {K/intrinsic_rate:.1f} um")
print(f"length if mouth rate is first order = {L_first[-1]:.1f} um")
print(f"wall residence time L_inf/v = {residence:.1f} h")
print(f"side etch rate eating a {wall_nm:.0f} nm wall = {wall_nm/2/residence:.2f} nm/h per face")
print(f"wall life at {side_etch_nm_h:.0f} nm/h per face = {wall_nm/2/side_etch_nm_h:.1f} h")
print("PASS")
```

Running it gives:

```
INPUTS (rough values for a strongly stirred bath)
pore area fraction p = 0.40
diffusivity D = 1.0e-06 cm^2/s
bulk fluoride c_b = 0.20 mol/L
outer layer delta = 30 um
mouth dissolution rate v = 2.0 um/h
metal thickness per tube length = 0.70
molar volumes: metal 10.6, oxide 21.0 cm^3/mol
DERIVED
titanium consumed per tube volume = 0.06604 mol/cm^3
titanium kept in wall = 0.02857 mol/cm^3
titanium dissolved at base = 0.03747 mol/cm^3
s_b = 0.2248 mol/cm^3
s_m = 0.1714 mol/cm^3
r = s_m/s_b = 0.763
K = 128.1 um^2/h
K' = 109.8 um^2/h
lambda = 12.0 um
length without outer layer K/v = 64.1 um
length with layer, no mouth uptake = 52.1 um
steady length L_inf = 42.9 um = 0.00429 cm
mouth concentration c_m/c_b = 0.670
critical dissolution rate v_c = 6.06 um/h
relaxation time T = 27.5 h
initial net growth rate = 7.15 um/h
L after 1 h = 5.4 um
L after 5 h = 16.4 um
L after 10 h = 23.5 um
L after 24 h = 33.1 um
L after 48 h = 39.3 um
L after 96 h = 42.3 um
time to 95 percent of L_inf = 61.9 h
metal consumed by then = 115 um
steady metal consumption = 1.40 um/h
steady current density = 1.42 mA/cm^2
TESTS BY MOVING-BOUNDARY DIFFUSION (start at 2 um)
stored-to-used ratio p*c_b/s_b = 3.56e-04
largest deviation from time law = 0.0025 um
same with storage 100 times larger = 0.255 um
late length: 42.906 um; large storage: 42.906 um
at 0.9 v_c: length 2.35 um; at 1.2 v_c: vanished = True
NEGLECTED EFFECTS
length with migration, no inert salt = 64.5 um
length with 200-fold inert salt = 43.0 um
potential drop across outer layer and pore = 16 mV at 298.15 K
applied voltage (rough input) = 60 V
intrinsic base rate (input) = 20 um/h
shortening K/g_k by base kinetics = 6.4 um
length if mouth rate is first order = 64.1 um
wall residence time L_inf/v = 21.5 h
side etch rate eating a 20 nm wall = 0.47 nm/h per face
wall life at 1 nm/h per face = 10.0 h
PASS
```
